\section*{WKB band equation and tunnelling bandwidth}

\subsection*{The claim and the conventions}

An electron of mass $m$ moves in a smooth one-dimensional potential $V(x)$ of period $a$, such as the potential of a periodic gate array over a semiconductor channel. Each period has one well and one barrier, and $V$ is symmetric about the centre of each. The energy $E$ lies between the well bottom and the barrier top. Define
\begin{equation}
\theta=\frac1\hbar\int_{\rm well}p\,dx,\qquad S=\int_{\rm barrier}\kappa\,dx,
\end{equation}
with $p=\sqrt{2m(E-V)}$, $\hbar\kappa=\sqrt{2m(V-E)}$ and both integrals between neighbouring turning points. A Bloch state obeys $\psi(x+a)=K\psi(x)$ with $K=e^{ika}$.

Two statements are to be derived. For barriers with quadratic tops and wells in which WKB holds,
\begin{equation}
\cos ka=\sqrt{1+e^{2S}}\,\cos(\theta+\varphi),\qquad
\varphi=\arg\Gamma\!\left(\tfrac12+is\right)+s-s\ln s,\quad s=\frac S\pi .
\label{band}
\end{equation}
For deep bands in wells with a quadratic bottom of frequency $\omega$,
\begin{equation}
E=E_n-(-1)^n g_n\frac{\hbar\omega}{\pi}e^{-S}\cos ka,\qquad
g_n=\frac{\sqrt{2\pi}\,(n+\frac12)^{n+1/2}e^{-n-1/2}}{n!},
\label{deep}
\end{equation}
where $E_n$ is the level of one isolated well, $n=0,1,\dots$, and $S$ is taken at $E_n$. The bandwidth is $(2\hbar\omega/\pi)\,g_n e^{-S}$, and $g_0=\sqrt{\pi/e}$.

\textbf{Predict.} What does $\varphi$ do when the barrier becomes thick?

\textbf{Answer.} Stirling's formula gives $\arg\Gamma(\frac12+is)\to s\ln s-s$, so $\varphi\to0$ and $\cos ka\to e^{S}\cos\theta$.

\subsection*{Two classical integrals}

Both routes use the following limits.

\emph{Barrier top.} Let $V=V_{\max}-\frac12m\Omega^2x^2$ and $y=x\sqrt{m\Omega/\hbar}$. The Schr\"odinger equation is $\psi''+(y^2-2s)\psi=0$ with $s=(V_{\max}-E)/\hbar\Omega$. The action under the barrier is $S=\int\sqrt{2s-y^2}\,dy=\pi s$. Outside it, the phase counted from the turning point is, for large $y$,
\begin{equation}
W=\int_{\sqrt{2s}}^{y}\!\sqrt{y'^2-2s}\,dy'\to\frac{y^2}2-s\ln 2y-\frac s2+\frac s2\ln 2s .
\label{W}
\end{equation}

\emph{Well bottom.} Let $V=\frac12m\omega^2x^2$, $z=x\sqrt{2m\omega/\hbar}$ and $E=\hbar\omega N$ with $N=\nu+\frac12$. Then $\theta=\pi N$, and the decay exponent counted from the turning point is, for large $z$,
\begin{equation}
w=\int_{2\sqrt N}^{z}\!\sqrt{z'^2/4-N}\,dz'\to\frac{z^2}4-\frac N2-N\ln\frac{z}{\sqrt N}.
\label{w}
\end{equation}
With $C_\nu=N^Ne^{-N}$ this means
\begin{equation}
z^{\nu}e^{-z^2/4}=\sqrt{C_\nu}\,z^{-1/2}e^{-w},\qquad
z^{-\nu-1}e^{z^2/4}=\frac{z^{-1/2}e^{w}}{\sqrt{C_\nu}} .
\label{C}
\end{equation}

\subsection*{Route 1: travelling waves and matching}

\textbf{Step 1, one barrier.} Insert $\psi=e^{-iy^2/2}\int_0^\infty F(u)e^{iuy}du$ into the barrier equation. Integration by parts leaves $2iuF'=(u^2+2s-i)F$, so
\begin{equation}
\psi(y)=e^{-iy^2/2}\int_0^\infty u^{-1/2-is}\,e^{iuy-iu^2/4}\,du ,
\end{equation}
with the contour turned slightly below the real axis at large $u$.

\textbf{Predict.} Which points of the $u$ axis contribute for large $|y|$?

\textbf{Answer.} The endpoint $u=0$ contributes on both sides. The stationary point $u=2y$ contributes for $y>0$. The complex conjugate $\psi^*$ therefore has one wave on the left and two on the right:
\begin{align}
\text{left, outgoing:}\quad&\Gamma(\tfrac12+is)\,e^{i\pi/4-\pi s/2}\,|y|^{-1/2-is}e^{iy^2/2},\\
\text{right, outgoing:}\quad&\Gamma(\tfrac12+is)\,e^{-i\pi/4+\pi s/2}\,y^{-1/2-is}e^{iy^2/2},\\
\text{right, incoming:}\quad&\sqrt{2\pi}\,e^{i\pi/4}\,y^{-1/2}(2y)^{is}e^{-iy^2/2}.
\end{align}
Refer the incoming wave to $e^{-iW}$ and the outgoing ones to $e^{iW}$ by (\ref{W}). The amplitude ratios are
\begin{equation}
t=\frac{\Gamma(\frac12+is)}{\sqrt{2\pi}}e^{-\pi s/2}e^{i(s-s\ln s)},\qquad r=-ie^{\pi s}\,t .
\end{equation}
Since $|\Gamma(\frac12+is)|^2=\pi/\cosh\pi s$, it follows that $|t|^2=1/(1+e^{2S})$. The phase of $t$ is $\varphi$, and $|t|^2+|r|^2=1$.

\textbf{Step 2, the chain.} At the left turning point of a well let the right-moving and left-moving amplitudes be $A$ and $B$. At its right turning point they are $Ae^{i\theta}$ and $Be^{-i\theta}$. In the next well each amplitude is multiplied by $K$. Scattering at the barrier in between requires
\begin{equation}
KA=te^{i\theta}A+rKB,\qquad e^{-i\theta}B=re^{i\theta}A+tKB .
\end{equation}
A nonzero solution exists if
\begin{equation}
2t\cos ka=e^{-i\theta}+(t^2-r^2)e^{i\theta}.
\end{equation}

\textbf{Predict.} What is $t^2-r^2$?

\textbf{Answer.} Because $r/t=-i|r/t|$, it equals $e^{2i\varphi}$. Division by $2e^{i\varphi}$ gives $|t|\cos ka=\cos(\theta+\varphi)$, which is (\ref{band}).

\textbf{Step 3, low levels.} For small $n$ the waves inside the well are not of WKB form. Replace them by the parabolic cylinder functions $D_\nu(\pm z)$, which solve the quadratic well. For large $z$ their connection formula reads
\begin{equation}
D_\nu(z)\to z^\nu e^{-z^2/4},\qquad
D_\nu(-z)=\cos(\pi\nu)\,D_\nu(z)+G_\nu(z),
\end{equation}
where $G_\nu\to\sqrt{2\pi}\,z^{-\nu-1}e^{z^2/4}/\Gamma(-\nu)$. Let $\psi=AD_\nu(z)+BD_\nu(-z)$ in one well, with new constants $A$ and $B$. In the barrier the exponent counted from the next well is $S-w$. Equating the coefficients of $e^{w}$ and $e^{-w}$ with the help of (\ref{C}) gives
\begin{equation}
BX=K(B+A\cos\pi\nu),\qquad A+B\cos\pi\nu=KXA,\qquad X=\frac{\sqrt{2\pi}\,e^{S}}{\Gamma(-\nu)\,C_\nu}.
\end{equation}
Eliminating $A$ and $B$,
\begin{equation}
2\cos ka=X+\frac{\sin^2\pi\nu}{X}.
\end{equation}
The reflection formula $1/\Gamma(-\nu)=-\Gamma(\nu+1)\sin(\pi\nu)/\pi$ turns $X$ into $-2\sin(\pi\nu)\,e^{S}/g_\nu$, where $g_\nu=\sqrt{2\pi}\,C_\nu/\Gamma(\nu+1)$. The second term is then of order $e^{-2S}$ relative to the first and is dropped:
\begin{equation}
\cos ka=-\frac{e^{S}}{g_\nu}\sin\pi\nu .
\end{equation}

\textbf{Predict.} Where are the solutions for large $S$?

\textbf{Answer.} They lie near $\nu=n$, where $\sin\pi\nu\simeq(-1)^n\pi(\nu-n)$. With $E-E_n=\hbar\omega(\nu-n)$ this is (\ref{deep}).

\subsection*{Route 2: standing waves and hopping}

This route uses no scattering amplitude and no travelling-wave matching.

\textbf{Step 1, parity at the barrier.} The barrier equation has the real even and odd solutions
\begin{equation}
e^{-iy^2/2}M\!\left(\tfrac14-\tfrac{is}2,\tfrac12,iy^2\right),\qquad
y\,e^{-iy^2/2}M\!\left(\tfrac34-\tfrac{is}2,\tfrac32,iy^2\right),
\end{equation}
with Kummer's function $M$. From its large-argument form and (\ref{W}), they become, on the right and up to constant factors, $p^{-1/2}\cos(W+\beta_\pm)$ with
\begin{align}
\beta_+&=\tfrac s2-\tfrac s2\ln\tfrac s2-\tfrac\pi8+\arg\Gamma\!\left(\tfrac14+\tfrac{is}2\right),\\
\beta_-&=\tfrac s2-\tfrac s2\ln\tfrac s2-\tfrac{3\pi}8+\arg\Gamma\!\left(\tfrac34+\tfrac{is}2\right).
\end{align}
The duplication formula for $\Gamma$ gives $\beta_++\beta_-=\varphi-\pi/2$. The reflection formula gives
\begin{equation}
\beta_+-\beta_-=\frac\pi4-\arctan\tanh\frac{\pi s}2,\qquad \tan(\beta_+-\beta_-)=e^{-\pi s}.
\end{equation}
Hence $\sin(\beta_+-\beta_-)=1/\sqrt{1+e^{2S}}$.

\textbf{Step 2, the middle of the well.} Let $A$ and $B$ now weight the even and odd solutions, and put $\eta_\pm=\theta/2+\beta_\pm$. The Bloch function reaches the well centre from the barrier on its left. It also reaches it from the barrier on its right, where the amplitudes carry a factor $K$ and the odd part changes sign. Continuity of value and slope requires
\begin{align}
(1-K)A\cos\eta_++(1+K)B\cos\eta_-&=0,\\
(1+K)A\sin\eta_++(1-K)B\sin\eta_-&=0 .
\end{align}

\textbf{Predict.} Which combination of $\eta_+$ and $\eta_-$ will fix $\cos ka$?

\textbf{Answer.} The vanishing determinant, with $(1\pm K)^2/K=2(\cos ka\pm1)$, gives
\begin{equation}
\cos ka=-\frac{\sin(\eta_++\eta_-)}{\sin(\eta_+-\eta_-)}
=-\frac{\sin(\theta+\varphi-\pi/2)}{\sin(\beta_+-\beta_-)} ,
\end{equation}
which is (\ref{band}) again.

\textbf{Step 3, hopping between levels.} Let $\chi$ be the real, normalised level of an isolated well. Its potential equals $V$ in the cell $|x|<a/2$ and stays at the barrier height outside. To leading order in $e^{-S}$ the Bloch state is $\psi=\sum_jK^j\chi(x-ja)$. Multiply the two Schr\"odinger equations crosswise, subtract and integrate over the cell:
\begin{equation}
(E-E_n)\int_{-a/2}^{a/2}\chi\psi\,dx=-\frac{\hbar^2}{2m}\Big[\chi\psi'-\psi\chi'\Big]_{-a/2}^{a/2}.
\end{equation}
The integral on the left is 1 to leading order. At $x=a/2$ write $\chi=b$ and $\chi'=-\kappa_0b$, where $\kappa_0$ is $\kappa$ at the barrier top. The neighbour has value $(-1)^nb$ and slope $(-1)^n\kappa_0b$ there. The bracket at $a/2$ is thus $2(-1)^n\kappa_0b^2K$, and at $-a/2$ it is $-2(-1)^n\kappa_0b^2K^{-1}$. Therefore
\begin{equation}
E-E_n=-(-1)^n\,\frac{2\hbar^2}{m}\,\kappa_0b^2\cos ka .
\label{hop}
\end{equation}

\textbf{Predict.} How does $\kappa_0b^2$ depend on $S$?

\textbf{Answer.} In the barrier $\chi=\alpha\kappa^{-1/2}e^{-w}$, and half the barrier contributes $w=S/2$. So $\kappa_0b^2=\alpha^2e^{-S}$. The constant $\alpha$ follows from the normalised oscillator function, whose tail is
\begin{equation}
\chi\to\left(\frac{m\omega}{\pi\hbar}\right)^{1/4}\frac{z^ne^{-z^2/4}}{\sqrt{n!}},\qquad \kappa\to z\sqrt{\frac{m\omega}{2\hbar}} .
\end{equation}
With (\ref{C}) at $\nu=n$,
\begin{equation}
\alpha^2=\frac{m\omega}{\hbar}\,\frac{C_n}{\sqrt{2\pi}\,n!}.
\end{equation}
Inserted in (\ref{hop}), this yields the prefactor $2\hbar\omega C_n/(\sqrt{2\pi}\,n!)=g_n\hbar\omega/\pi$, and (\ref{deep}) is recovered.

\subsection*{Try it on a gate array}

Take a model channel with $V=V_0\sin^2(\pi x/a)$ and the assumed values $a=40$ nm, $m=0.2\,m_e$ (with $m_e$ the free-electron mass) and $V_0=60$ meV. Put $E_R=\hbar^2\pi^2/(2ma^2)$. Expansion about the minimum gives $\hbar\omega=2\sqrt{V_0E_R}=16.8$ meV.

In plane waves labelled by integers $l$ from $-20$ to $20$, the Hamiltonian in units of $E_R$ has diagonal elements $(ka/\pi+2l)^2+V_0/(2E_R)$ and elements $-V_0/(4E_R)$ between neighbouring $l$.

\textbf{Predict.} Which edge of the lowest band lies at $k=0$, and which edge of the next band?

\textbf{Answer.} The factor $-(-1)^n$ puts the bottom of the band $n=0$ and the top of the band $n=1$ at $k=0$. Diagonalisation gives the same order.

By (\ref{deep}) the mean of the two band edges is $E_n$. Diagonalisation gives $E_0=8.09$ meV, from which $S=11.5$. With $g_0=1.08$, (\ref{deep}) predicts a width of 119 neV. The diagonalised width is 118 neV, and the two differ by 0.73 per cent.

To test (\ref{band}) nearer the barrier top, assume $V_0=9E_R$ instead and take $ka=\pi/2$ in the band $n=1$. Then $\cos ka=0$ demands $\theta+\varphi=3\pi/2=4.71$. At the diagonalised energy, $\theta=4.50$ and $\varphi=0.140$, with sum 4.64. The phase $\varphi$ brings the sum closer to the required value than $\theta$ alone.

\subsection*{What each route assumes}

\begin{itemize}
\item \emph{Both routes, for (\ref{band}).} The barrier top is quadratic out to a region where WKB waves are valid, and the wave crosses the well without reflection.
\item \emph{Route 1, for (\ref{deep}).} The well is quadratic out to a region where the limit (\ref{w}) and the WKB exponentials both hold. WKB holds from there through the barrier, and $e^{-S}\ll1$. The top need not be quadratic.
\item \emph{Route 2, for (\ref{deep}).} The same conditions on well and barrier apply. In addition, the Bloch state is built from one level per well, so the band must be narrow compared with the level spacing. The mirror symmetry supplies the sign $(-1)^n$.
\end{itemize}

\textbf{Predict.} Do (\ref{band}) and (\ref{deep}) agree where both sets of premises hold?

\textbf{Answer.} For thick barriers (\ref{band}) becomes $\cos\theta=e^{-S}\cos ka$. Near $\theta=(n+\frac12)\pi$, with $d\theta/dE=\pi/\hbar\omega$, it gives (\ref{deep}) with $g_n$ replaced by 1. WKB inside the well requires large $n$, and Stirling's formula gives $g_n\to1$ in that limit.